# Where dislocation strain halts a straight surface step

## Problem

A screw dislocation with Burgers vector $b=0.5$ nm meets a flat crystal surface at right angles. The shear modulus is $G=50$ GPa, and one growth unit occupies a volume $\Omega=0.02\ \text{nm}^3$. The vapour supplies a driving force $\Delta\mu=0.01$ eV per unit: this is the free energy released when a unit joins the crystal far from the dislocation.

(a) A straight step advances towards the dislocation. At what distance from the core does the elastic strain energy halt the part of the step that is heading for it?

(b) A real step resists bending and has a line energy $\beta$. How does the answer change for a ring-shaped step that closes on the core?

(c) Which neglected effects matter most for these numbers?

Use linear elasticity. Take the solid to be isotropic at first and to fill the half-space $z>0$, with the dislocation along the $z$ axis and no traction on the surface $z=0$. The surface slope caused by the dislocation is neglected. The formulas below contain no unit-dependent constants, so they hold in atomic units as they stand; the numbers are in nm and eV.

## Solution

### The field deep in the crystal

Let $r$ be the distance from the dislocation line and $\theta$ the angle around it. One circuit around the line must raise the displacement by $b$, so deep in the crystal

$$u_z=\frac{b\theta}{2\pi}.$$

The shear strain is $\gamma_{\theta z}=(1/r)\,\partial u_z/\partial\theta=b/(2\pi r)$, and the stress is $\sigma_{\theta z}=Gb/(2\pi r)$. The elastic energy per volume is therefore

$$w=\frac{\sigma_{\theta z}^2}{2G}=\frac{Gb^2}{8\pi^2r^2}.\tag{1}$$

This expression cannot simply be carried over to the surface. A free surface at $z=0$ requires $\sigma_{\theta z}=0$ there, and the bulk field violates that condition. Growth takes place at the surface, so the relaxed field is needed.

### The field at the free surface

The unwanted traction points along $\theta$ and does not depend on $\theta$. It can be removed by an additional twist $u_\theta(r,z)$. The two shear strains become

$$\gamma_{r\theta}=\frac{\partial u_\theta}{\partial r}-\frac{u_\theta}{r},\qquad
\gamma_{\theta z}=\frac{b}{2\pi r}+\frac{\partial u_\theta}{\partial z}.$$

Force balance in the $\theta$ direction reads

$$\frac{\partial\sigma_{r\theta}}{\partial r}+\frac{2\sigma_{r\theta}}{r}+\frac{\partial\sigma_{\theta z}}{\partial z}=0.$$

Inserting $\sigma=G\gamma$ and dividing by $G$ gives

$$\frac{\partial^2u_\theta}{\partial r^2}+\frac1r\frac{\partial u_\theta}{\partial r}-\frac{u_\theta}{r^2}+\frac{\partial^2u_\theta}{\partial z^2}=0.\tag{2}$$

A solution whose strains vanish at great depth is

$$u_\theta=A\,\frac{R-z}{r},\qquad R=\sqrt{r^2+z^2}.$$

To verify it, treat the two terms separately. For $z/r$, the three radial terms of (2) give $z(2-1-1)/r^3=0$, and the second $z$ derivative vanishes. For $R/r$,

$$\frac{\partial}{\partial r}\frac Rr=\frac1R-\frac R{r^2},\qquad
\frac{\partial^2}{\partial r^2}\frac Rr=-\frac r{R^3}-\frac1{rR}+\frac{2R}{r^3}.$$

The radial terms of (2) then add up to $-r/R^3$, because the terms in $1/(rR)$ and $R/r^3$ cancel. The remaining term is

$$\frac{\partial^2}{\partial z^2}\frac Rr=\frac1r\left(\frac1R-\frac{z^2}{R^3}\right)=\frac r{R^3},$$

and the sum is zero.

The surface condition fixes $A$. Since $\partial u_\theta/\partial z=A(z/R-1)/r$, its value at $z=0$ is $-A/r$. Zero traction requires $b/(2\pi r)-A/r=0$, so $A=b/(2\pi)$.

At the surface $R=r$, and hence $u_\theta=A$ is constant. Its radial derivative is zero, but the strain is not:

$$\gamma_{r\theta}=-\frac{u_\theta}{r}=-\frac{b}{2\pi r},\qquad \gamma_{\theta z}=0.$$

The surface energy density is thus

$$w_{\rm surf}=\frac G2\gamma_{r\theta}^2=\frac{Gb^2}{8\pi^2r^2},$$

which equals (1). Relaxation has exchanged one shear for another of the same size.

The equality does not hold at every depth. For general $z$ the strains are

$$\gamma_{\theta z}=\frac{b}{2\pi r}\frac zR,\qquad
\gamma_{r\theta}=\frac b{2\pi}\left[\frac1R-\frac{2(R-z)}{r^2}\right].$$

At $z=r$ their squares, relative to $(b/2\pi r)^2$, are 0.500 and 0.015. The energy density there is 0.515 of the bulk value.

**Hexagonal crystals.** Let the dislocation lie along the hexagonal axis. The modulus for $\gamma_{\theta z}$ is then $c_{44}$ and that for $\gamma_{r\theta}$ is $c_{66}$. In (2) the radial terms are multiplied by $c_{66}$ and the last term by $c_{44}$. Replacing $z$ by $sz$, with $s=\sqrt{c_{66}/c_{44}}$, restores the earlier equation. The surface slope becomes $-As/r$, so $A=b/(2\pi s)$, and

$$w_{\rm surf}=\frac{c_{66}A^2}{2r^2}=\frac{c_{66}b^2}{8\pi^2s^2r^2}=\frac{c_{44}b^2}{8\pi^2r^2}.$$

The modulus $c_{66}$ cancels. The first-order results below apply to this case with $G=c_{44}$. The finite-height ratios in part (c) were computed for equal moduli only.

### What it costs to add material

Suppose that a thin layer of thickness $\delta h$ is added over part of the surface. The elastic energy changes for two reasons: there is more strained material, and the old material readjusts. Before the addition, the displacement minimizes the energy at fixed $b$, so a small readjustment changes the energy only at second order. To first order,

$$\delta E=\int w_{\rm surf}\,\delta h\,dA.\tag{3}$$

One added unit therefore costs $\Omega w_{\rm surf}$.

Equation (3) also explains why the surface and bulk densities agree. In the isotropic half-space $r$ is the only length along the surface, so dimensional analysis gives $w_{\rm surf}=C\,Gb^2/(8\pi^2r^2)$ with a constant $C$. A uniform added layer merely makes the crystal longer. Its energy between two distant radii must grow as the bulk energy per length, $(Gb^2/4\pi)\ln(r_2/r_1)$, and this requires $C=1$.

Equation (3), with the $w_{\rm surf}$ found above, was compared with a numerical energy minimization that does not use the analytic surface field. A ring-shaped ridge was placed at unit radius on a block with inner radius 0.03, outer radius 30 and depth 30. Its profile was Gaussian in $\ln r$, with width parameter 0.3. Changing its height between $-0.01$ and $+0.01$ gave 0.998 of the predicted energy cost. The mesh and the finite block limit the accuracy of this comparison.

### (a) The straight step

Let the step have height $h$. When it sweeps an area $dA$, it adds $h\,dA/\Omega$ units. Each releases $\Delta\mu$ but costs $\Omega w$, so the free energy changes by

$$dF=-\frac h\Omega\,(\Delta\mu-\Omega w)\,dA.$$

A straight step keeps its length to first order as it advances, so no line-energy term appears. The net driving force per unit is

$$\Delta\mu-\frac{Gb^2\Omega}{8\pi^2r^2}=\Delta\mu\left(1-\frac{r_0^2}{r^2}\right),\tag{4}$$

with

$$r_0=b\sqrt{\frac{G\Omega}{8\pi^2\Delta\mu}}.\tag{5}$$

The step height has cancelled. For the numbers given, $1\ \text{GPa}=6.242\ \text{eV/nm}^3$, so

$$G\Omega=50\times6.242\times0.02=6.242\ \text{eV},$$

$$r_0=0.5\sqrt{\frac{6.242}{78.96\times0.01}}=0.5\times2.81=1.41\ \text{nm}.$$

If line tension is neglected, the strain energy halts the part of the step heading for the core about 1.4 nm, or 14 Å, from it.

The sign of (4) shows what "halts" means. At $2r_0$ the step still feels 0.75 of the full driving force, and at $3r_0$ it feels 0.89. At $r_0/2$ the net force is $-3$ times the full value: a step element placed there would retreat. Without line tension, an element arriving from outside therefore comes to rest at $r_0$.

If the speed is proportional to the net force, with speed $v$ far away, then $dr/dt=-v(1-r_0^2/r^2)$. Writing $r=r_0+\delta$ with $\delta\ll r_0$ gives $d\delta/dt=-2v\delta/r_0$. The last part of the approach is exponential, with time constant $r_0/(2v)$.

The result is local. When the nearest point of a straight step is at $r_0$, a point displaced by $y$ along the step is at distance $\sqrt{r_0^2+y^2}$. Its relative driving force is

$$1-\frac{r_0^2}{r_0^2+y^2}=\frac{y^2}{r_0^2+y^2},$$

which is already one half at $y=r_0$. The neighbouring parts keep moving and the step bends around the core. Nor does (5) by itself show that a growth spiral stops. The outer arms still feel nearly the full driving force, while the turning rate depends on the region near the core, which (5) does not describe.

### (b) A ring closing on the core

Line energy acts as soon as the step bends: it pushes the held-back part forward, so that this part can pass $r_0$ before the step has wrapped around the core. In a ring around the core, it helps the step to close. Consider a ring of radius $r$ with an unfilled layer inside, and neglect the height offset that the dislocation introduces into the ring. For a step of height $b$ this offset is as large as the step itself: a real ring would join the step that ends at the dislocation and open into a spiral. The closed ring is therefore an idealization that shows the effect of curvature. Moving the step inward by $dr>0$ fills the area $2\pi r\,dr$ and shortens the step by $2\pi\,dr$:

$$dF=-\frac h\Omega(\Delta\mu-\Omega w)\,2\pi r\,dr-2\pi\beta\,dr.$$

Setting $dF=0$ and dividing by $-2\pi r h\,dr/\Omega$ gives

$$\Delta\mu+\frac{\beta\Omega}{hr}=\Omega w=\Delta\mu\frac{r_0^2}{r^2}.$$

Define $\rho=\beta\Omega/(h\Delta\mu)$ and multiply by $r^2/\Delta\mu$. Then $r^2+\rho r-r_0^2=0$, whose positive root is

$$r_{\rm ring}=\frac{-\rho+\sqrt{\rho^2+4r_0^2}}2.\tag{6}$$

The inward force per unit length of step is proportional to $(r^2+\rho r-r_0^2)/r^2$. It is positive outside the root and negative inside, so the ring rests there stably.

Take $h=b$, so that one unit occupies $\Omega/h=0.04\ \text{nm}^2$ of the layer. A step energy of 0.5 eV/nm, a rough value, gives $\rho=0.5\times0.04/0.01=2.0$ nm and

$$r_{\rm ring}=\frac{-2.0+\sqrt{4.0+4\times1.41^2}}2=0.73\ \text{nm}.$$

| Case | Stopping radius (nm) |
|---|---:|
| Straight step, no line tension | 1.41 |
| Ring, $\beta=0.1$ eV/nm | 1.22 |
| Ring, $\beta=0.5$ eV/nm | 0.73 |
| Ring, $\beta=1.0$ eV/nm | 0.44 |

All rows use the same $G$, $b$, $\Omega$ and $\Delta\mu$; the ring rows also keep $h=b$. Line tension can thus halve the estimate or reduce it further. The last row lies below one Burgers vector, where linear elasticity is no longer reliable. The ring radius reaches $b$ at $\beta\approx0.86$ eV/nm. These step energies are low: $\beta=0.5$ eV/nm over a face of height $b$ is only 0.16 J/m², and a face energy of 1 J/m² would mean $\beta=3.1$ eV/nm and a ring of 0.16 nm, outside the range of the model.

Two limits of (6) show when the straight-step formula is useful. For $\rho\ll r_0$, expanding the root gives $r_{\rm ring}\approx r_0-\rho/2$. For $\rho\gg r_0$, it gives

$$r_{\rm ring}\approx\frac{r_0^2}\rho=\frac{Gb^2h}{8\pi^2\beta},\tag{7}$$

and the driving force drops out. Since $r_0\propto\Delta\mu^{-1/2}$ but $\rho\propto\Delta\mu^{-1}$, line tension wins at weak driving. With $\beta=0.5$ eV/nm, (7) gives $1.41^2/2.0=0.99$ nm as $\Delta\mu\to0$, whereas $r_0$ grows without limit. At strong driving the ratio $\rho/r_0$ falls, but so does $r_0$. The radius $r_0$ reaches $b$ when $\Delta\mu=G\Omega/(8\pi^2)=0.079$ eV, and the continuum estimate then loses its meaning. With $\beta=0.5$ eV/nm the ratio $\rho/r_0$ is still 0.51 there, so for this step energy the limit $\rho\ll r_0$ is never reached in the usable range.

Could thermal motion push the ring closed? The work needed to move it inward from $r$ to a cutoff $r_c$ is

$$W=\int_{r_c}^{r}\left[\frac{2\pi r'h}{\Omega}(\Omega w-\Delta\mu)-2\pi\beta\right]dr'.$$

Using $\Omega w=\Delta\mu\,r_0^2/r'^2$ and integrating each term,

$$W=\frac{\pi h\Delta\mu}{\Omega}\left[2r_0^2\ln\frac r{r_c}-(r^2-r_c^2)\right]-2\pi\beta(r-r_c).$$

For $\beta=0.5$ eV/nm, $r=0.73$ nm and $r_c=b/2=0.25$ nm, this is 1.45 eV. At a growth temperature of 900 K the thermal energy is 0.078 eV, about nineteen times smaller. If the ring did close to this cutoff, the strain would drive it open again. The value of $W$ depends strongly on the cutoff, however: with $r_c=b$ the same formula gives only 0.23 eV, about three times the thermal energy. Most of the barrier thus comes from distances below one Burgers vector, where linear elasticity is unreliable, and the model does not settle how often thermal motion closes the ring.

### (c) Other neglected effects

**Finite step height.** Equation (3) is first order in thickness, but here $h/r_0=0.36$. To size the error, the ridge used above was placed at $r_0$ and given the full height $h$. It cost 0.70 of the first-order energy. A groove of the same shape and depth released 1.38 times the first-order energy. A different discretization, with linear triangles, gives 0.70 and 1.37. The first-order formula thus overstates the cost of the ridge and understates the release by the groove.

Since $r_0$ varies as the square root of the strain cost, these factors, if held fixed, would move it to about 1.2 and 1.65 nm. In fact they depend on $h/r$ and on the width of the profile, so these radii are only rough. A step is neither a ridge nor a groove, and what halts it is the cost of moving its edge, not the total cost of a closed shape. The two values therefore show only that finite height can matter at this size; they are neither bounds nor an error bar on the estimate of 1.4 nm.

**Large strain and softening.** The shear strain at $r_0$ is $b/(2\pi r_0)=0.057$. Linear elasticity is a fair first estimate there, but it worsens as $1/r$ towards the core. A modulus 10 percent lower, as a warm crystal might have, reduces $r_0$ to 1.33 nm, or by 5 percent.

**Temperature and kinetics.** At 900 K the chosen driving force corresponds to a supersaturation $\exp(\Delta\mu/k_{\rm B}T)-1=0.14$ for an ideal vapour. Suppose attachment and detachment give a step speed proportional to $\exp(\Delta\mu/k_{\rm B}T)-\exp(\Omega w/k_{\rm B}T)$. The speed still vanishes at $\Delta\mu=\Omega w$, so at fixed $\Delta\mu$ and $G$ this nonlinearity leaves $r_0$ unchanged.

**An open core.** A hole running along the dislocation has a side wall instead of a single step. Its energy per area $\gamma$ replaces $\beta/h$ in (6). For a rough surface energy of 1 J/m², the hole radius is 0.16 nm. This is smaller than $b$, so for these inputs the continuum model gives no support for an open tube. By (7) the radius scales as $b^2/\gamma$, so a larger Burgers vector or a much lower wall energy can open the core. The stopping radius (6) with a step energy $\beta$ describes a single layer. If further layers halted above it, their edges would form a side wall, and the wall energy would then set the radius.

### Comparison with zinc oxide

The elastic inputs and the unit volume are close to those of zinc oxide grown on its hexagonal $c$ plane, with one ZnO pair as the growth unit. Rough values are $c_{44}=40$ GPa, $b=0.52$ nm and $\Omega=0.024\ \text{nm}^3$. At the same driving force, (5) again gives about 1.4 nm. The lower modulus is offset by the larger Burgers vector and volume. Measured room-temperature values of $c_{44}$ are somewhat higher, about 42 to 45 GPa; they give about 1.5 nm and raise the limiting driving force quoted below to 0.080–0.085 eV.

The driving force is the least certain input, since it depends on the vapour and the temperature. If it were four times larger, $r_0$ would be halved. At 0.076 eV, $r_0$ would shrink to $b$. Zinc oxide evaporates as zinc atoms and oxygen molecules, so for an ideal vapour at 900 K this driving force means that the product $p_{\rm Zn}\,p_{\rm O_2}^{1/2}$ of the pressures is about 2.7 times its equilibrium value. The estimate is therefore limited to growth under weak driving. If a step of height $b$ splits into two lower steps, (5) is unchanged for each, provided that they do not interact. Zinc oxide is also piezoelectric. With the line along the hexagonal axis, the shear $\gamma_{\theta z}$ produces a polarization along $\theta$ that does not vary with $\theta$, and $\gamma_{r\theta}$ produces none. No polarization charge appears, so in linear theory there is no piezoelectric field, and (5) holds with $c_{44}$ taken at zero field. Charge trapped at the core or at steps of the polar surface is not covered by this argument.

Among the effects sized here, line tension gives the largest shift if the step energy is near 0.5 eV/nm. The interaction between the step's own stress field and the dislocation was not sized. For a closing ring with $\beta=0.5$ eV/nm, line tension moves the first-order stopping radius from 1.41 to 0.73 nm at the problem's parameters, which is more than the shifts found for finite step height. With $\beta=0.1$ eV/nm it moves the radius only to 1.22 nm. The ridge and groove do not give the cost of moving a step edge, so they cannot rank finite height against line tension in that case. The figure of 1.4 nm is therefore a first-order estimate of the range over which strain can stop an uncurved step element. It is an upper estimate for the closing ring of (6), and not a prediction for the radius of a visible pit. The numerical output below lists the main values.

## Computed values

```
Shear modulus G: 50 GPa
Burgers vector and step height: 0.50 nm
Growth-unit volume: 0.020 nm^3
Driving force: 0.010 eV per unit
G times unit volume: 6.242 eV
Straight-step stopping radius r0: 1.406 nm
Same radius converted: 14.06 angstrom
r0 from root search: 1.406 nm
r0 / b: 2.81 (no unit)
Shear strain b/(2 pi r0): 0.0566 (no unit)
Net/full driving force at 0.5 r0: -3.000 (no unit)
Net/full driving force at 2.0 r0: 0.750 (no unit)
Net/full driving force at 3.0 r0: 0.889 (no unit)
Energy density at depth r / bulk value: 0.515 (no unit)
Growth cost, finite element / formula: 0.9984 (no unit)
Step height / r0: 0.356 (no unit)
Finite ridge cost / first-order cost: 0.699 (no unit)
Finite groove release / first-order: 1.379 (no unit)
r0 scaled by ridge cost: 1.18 nm
r0 scaled by groove release: 1.65 nm
Area per growth unit in the step layer: 0.040 nm^2
Rough step energy 0.1 eV/nm: rho = 0.40 nm, ring radius = 1.22 nm
Rough step energy 0.5 eV/nm: rho = 2.00 nm, ring radius = 0.73 nm
Rough step energy 1.0 eV/nm: rho = 4.00 nm, ring radius = 0.44 nm
Inner cutoff for ring energy: 0.25 nm
Energy holding ring open at 0.5 eV/nm: 1.45 eV
Rough surface energy: 1.0 J/m^2
Hollow-core radius: 0.156 nm
Rough growth temperature: 900 K
Thermal energy: 0.0776 eV
Supersaturation exp(dmu/kT)-1: 0.138 (no unit)
r0 with modulus 10 percent lower: 1.334 nm
Rough ZnO inputs: 40 GPa, 0.52 nm, 0.024 nm^3
r0 for rough ZnO inputs: 1.43 nm
```
